# Bleaching of a Matched Resist Film: Explicit Transmission from Dill's Equations: a program that tests the result

```python
"""Bleaching of a resist film described by Dill's equations
    dI/dz = -(A*M + B)*I,    dM/dt = -C*I*M,    M(z,0) = 1.
I: intensity, M: remaining fraction of photoactive compound, z: depth,
A, B: bleachable and permanent absorption, C: bleaching rate constant,
D: time-integrated intensity just inside the front surface, d: thickness.
Result under test, for B = 0 and no reflected wave:
    T = I(d)/I(0) = 1/(1 + (exp(A*d)-1)*exp(-C*D)).
For B > 0 an implicit quadrature for the local dose is tested as well.
The reference is a direct integration of the two coupled equations.
Units: micrometre, second, mW/cm^2, mJ/cm^2.
"""
import numpy as np
from scipy.integrate import cumulative_trapezoid, quad, simpson
from scipy.optimize import brentq

A = 1.0
C = 0.02
THICKNESS = 1.5
SURFACE_INTENSITY = 5.0
B_PERMANENT = 0.05
END_TIME = 80.0
STEPS = 800
z = np.linspace(0.0, THICKNESS, 601)
times = np.linspace(0.0, END_TIME, STEPS + 1)


def steady_lamp(t):
    return SURFACE_INTENSITY


def fluctuating_lamp(t):
    return SURFACE_INTENSITY * (1.0 + 0.8 * np.sin(2.0 * np.pi * t / 7.0))


def integrate_dill(B, lamp):
    """Runge-Kutta in time; the intensity is found by integration in depth."""
    def intensity(M, t):
        optical_depth = cumulative_trapezoid(A * M + B, z, initial=0.0)
        return lamp(t) * np.exp(-optical_depth)

    def rate(M, t):
        return -C * intensity(M, t) * M

    dt = times[1] - times[0]
    M = np.ones_like(z)
    M_history = [M]
    I_history = [intensity(M, 0.0)]
    for t in times[:-1]:
        k1 = rate(M, t)
        k2 = rate(M + 0.5 * dt * k1, t + 0.5 * dt)
        k3 = rate(M + 0.5 * dt * k2, t + 0.5 * dt)
        k4 = rate(M + dt * k3, t + dt)
        M = M + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6.0
        M_history.append(M)
        I_history.append(intensity(M, t + dt))
    return np.array(M_history), np.array(I_history)


def compound_formula(depth, dose):
    return 1.0 / (1.0 + np.expm1(C * dose) * np.exp(-A * depth))


def transmission_formula(depth, dose):
    return 1.0 / (1.0 + np.expm1(A * depth) * np.exp(-C * dose))


def transmission_implicit(B, dose):
    """Solve the quadrature for the scaled dose at the back of the film."""
    if dose == 0.0:
        return np.exp(-(A + B) * THICKNESS)

    def F(u):
        return -A * np.expm1(-u) + B * u

    u_front = C * dose

    def mismatch(u):
        # the variable log(u) keeps the integrand smooth at small dose
        value = quad(lambda s: np.exp(s) / F(np.exp(s)),
                     np.log(u), np.log(u_front), epsabs=1e-11)[0]
        return value - THICKNESS

    lowest = 0.99 * u_front * np.exp(-(A + B) * THICKNESS)
    u_back = brentq(mismatch, lowest, u_front, xtol=1e-13)
    return F(u_back) / F(u_front)


# Direct solutions; for B = 0 the error in I/I(0) stays below 1e-7.
M_sim, I_sim = integrate_dill(0.0, steady_lamp)
doses = SURFACE_INTENSITY * times
T_sim = I_sim[:, -1] / I_sim[:, 0]
M_error = np.max(np.abs(M_sim - compound_formula(z[None, :], doses[:, None])))
I_error = np.max(np.abs(I_sim / SURFACE_INTENSITY
                        - transmission_formula(z[None, :], doses[:, None])))
assert M_error < 1e-5
assert I_error < 1e-5

# Only the dose matters, with and without permanent absorption.
M_fluct, I_fluct = integrate_dill(0.0, fluctuating_lamp)
M_fluct_B, I_fluct_B = integrate_dill(B_PERMANENT, fluctuating_lamp)
lamp_error = 0.0
for i in (25, 90, 160, 310):
    dose_i = quad(fluctuating_lamp, 0.0, times[i], limit=200)[0]
    T_i = I_fluct[i, -1] / I_fluct[i, 0]
    T_i_B = I_fluct_B[i, -1] / I_fluct_B[i, 0]
    lamp_error = max(lamp_error,
                     abs(T_i - transmission_formula(THICKNESS, dose_i)),
                     abs(T_i_B - transmission_implicit(B_PERMANENT, dose_i)))
assert lamp_error < 1e-5

# The local dose fixes M, and absorbed energy counts destroyed compound.
mid = 160
local_dose = simpson(I_sim[:mid + 1], x=times[:mid + 1], axis=0)
assert np.max(np.abs(np.exp(-C * local_dose) - M_sim[mid])) < 1e-5
dose_formula = np.log1p(np.expm1(C * doses[mid]) * np.exp(-A * z)) / C
assert np.max(np.abs(local_dose - dose_formula)) < 1e-3
absorbed_mid = local_dose[0] - local_dose[-1]
destroyed_mid = A / C * simpson(1.0 - M_sim[mid], x=z)
assert abs(absorbed_mid - destroyed_mid) < 1e-3
absorbed_end = simpson(I_sim[:, 0] - I_sim[:, -1], x=times)
absorbed_limit = A * THICKNESS / C
absorbed_end_formula = doses[-1] - np.log1p(
    np.expm1(C * doses[-1]) * np.exp(-A * THICKNESS)) / C
assert abs(absorbed_end - absorbed_end_formula) < 1e-3
assert 0.0 < absorbed_limit - absorbed_end < 0.01 * absorbed_limit

# Logit line, half transmission and greatest slope, from the simulation.
window = doses <= 200.0
logit = np.log(T_sim[window] / (1.0 - T_sim[window]))
C_fit, intercept_fit = np.polyfit(doses[window], logit, 1)
line_deviation = np.max(np.abs(logit - C_fit * doses[window] - intercept_fit))
assert abs(C_fit / C - 1.0) < 1e-4
assert abs(intercept_fit + np.log(np.expm1(A * THICKNESS))) < 1e-4
assert line_deviation < 1e-4
half_dose = np.log(np.expm1(A * THICKNESS)) / C
assert abs(np.interp(0.5, T_sim, doses) - half_dose) < 1e-2
slopes = np.gradient(T_sim, doses)
max_slope = np.max(slopes)
assert abs(max_slope / (C / 4.0) - 1.0) < 1e-3
assert abs(doses[np.argmax(slopes)] - half_dose) < 1.0

# Depth at which half of the compound remains.
front_index = 120
front_sim = np.interp(0.5, M_sim[front_index], z)
front_formula = np.log(np.expm1(C * doses[front_index])) / A
assert abs(front_sim - front_formula) < 1e-4
front_start = np.log(2.0) / (C * SURFACE_INTENSITY)
front_exit = np.log1p(np.exp(A * THICKNESS)) / (C * SURFACE_INTENSITY)
assert abs(np.interp(-0.5, -M_sim[:, 0], times) - front_start) < 1e-2
assert abs(np.interp(-0.5, -M_sim[:, -1], times) - front_exit) < 1e-2

# Initial slopes and the effect of permanent absorption.
M_B, I_B = integrate_dill(B_PERMANENT, steady_lamp)
T_B = I_B[:, -1] / I_B[:, 0]
initial_slopes = []
for B, T in ((0.0, T_sim), (B_PERMANENT, T_B)):
    measured = (-3 * T[0] + 4 * T[1] - T[2]) / (2 * doses[1])
    T_start = np.exp(-(A + B) * THICKNESS)
    predicted = A * C * T_start * (1.0 - T_start) / (A + B)
    assert abs(measured / predicted - 1.0) < 1e-3
    initial_slopes.append(predicted)
bleached_limit = np.exp(-B_PERMANENT * THICKNESS)
assert abs(transmission_implicit(B_PERMANENT, 1500.0) - bleached_limit) < 1e-6
logit_B = np.log(T_B[window] / (1.0 - T_B[window]))
C_apparent, intercept_B = np.polyfit(doses[window], logit_B, 1)
bend = np.max(np.abs(logit_B - C_apparent * doses[window] - intercept_B))
assert C_apparent < 0.95 * C
assert bend > 100.0 * line_deviation

print(f"A = {A:.2f} 1/um, C = {C:.3f} cm^2/mJ, d = {THICKNESS:.2f} um")
print(f"surface intensity = {SURFACE_INTENSITY:.1f} mW/cm^2")
print(f"A*d = {A * THICKNESS:.3f}, exp(A*d)-1 = {np.expm1(A * THICKNESS):.4f}")
print(f"second film: B = {B_PERMANENT:.2f} 1/um, other values equal")
print("Columns: time (s), dose (mJ/cm^2), T formula, T simulated,")
print("  M at front, M at back (all B=0), T implicit for second film")
for i in (0, 40, 80, 120, 160, 240, 400, 800):
    D = doses[i]
    print(f"{times[i]:5.1f} {D:6.1f} {transmission_formula(THICKNESS, D):.4f}"
          f" {T_sim[i]:.4f} {compound_formula(0.0, D):.4f}"
          f" {compound_formula(THICKNESS, D):.4f}"
          f" {transmission_implicit(B_PERMANENT, D):.4f}")
print(f"half-transmission dose = {half_dose:.2f} mJ/cm^2")
print(f"half-transmission time = {half_dose / SURFACE_INTENSITY:.2f} s")
print(f"greatest slope, simulated = {max_slope:.6f} cm^2/mJ")
print(f"initial slope, B=0 = {initial_slopes[0]:.6f} cm^2/mJ")
print(f"initial slope, second film = {initial_slopes[1]:.6f} cm^2/mJ")
print(f"M=1/2 at front surface after {front_start:.2f} s")
print(f"M=1/2 depth at {times[front_index]:.1f} s = {front_formula:.4f} um")
print(f"M=1/2 at back surface after {front_exit:.2f} s")
print(f"absorbed by {times[mid]:.1f} s = {absorbed_mid:.3f} mJ/cm^2")
print(f"A/C times destroyed compound = {destroyed_mid:.3f} mJ/cm^2")
print(f"absorbed by {END_TIME:.1f} s = {absorbed_end:.3f} mJ/cm^2")
print(f"absorbed at complete bleaching = {absorbed_limit:.3f} mJ/cm^2")
print(f"C from logit fit, B=0, doses to 200 mJ/cm^2 = {C_fit:.5f} cm^2/mJ")
print(f"C from same fit, second film = {C_apparent:.5f} cm^2/mJ")
print(f"largest logit deviation from line, B=0 = {line_deviation:.1e}")
print(f"largest logit deviation from line, second film = {bend:.3f}")
print(f"fully bleached T, second film = {bleached_limit:.4f}")
print(f"largest error of M formula against simulation = {M_error:.1e}")
print(f"largest error of I/I(0) formula = {I_error:.1e}")
print(f"largest T error with fluctuating lamp = {lamp_error:.1e}")
print("all assertions hold")
```

Output:

```
A = 1.00 1/um, C = 0.020 cm^2/mJ, d = 1.50 um
surface intensity = 5.0 mW/cm^2
A*d = 1.500, exp(A*d)-1 = 3.4817
second film: B = 0.05 1/um, other values equal
Columns: time (s), dose (mJ/cm^2), T formula, T simulated,
  M at front, M at back (all B=0), T implicit for second film
  0.0    0.0 0.2231 0.2231 1.0000 1.0000 0.2070
  4.0   20.0 0.3000 0.3000 0.6703 0.9011 0.2760
  8.0   40.0 0.3900 0.3900 0.4493 0.7853 0.3563
 12.0   60.0 0.4881 0.4881 0.3012 0.6589 0.4438
 16.0   80.0 0.5872 0.5872 0.2019 0.5313 0.5325
 24.0  120.0 0.7600 0.7600 0.0907 0.3090 0.6899
 40.0  200.0 0.9401 0.9401 0.0183 0.0772 0.8632
 80.0  400.0 0.9988 0.9988 0.0003 0.0015 0.9262
half-transmission dose = 62.38 mJ/cm^2
half-transmission time = 12.48 s
greatest slope, simulated = 0.005000 cm^2/mJ
initial slope, B=0 = 0.003467 cm^2/mJ
initial slope, second film = 0.003127 cm^2/mJ
M=1/2 at front surface after 6.93 s
M=1/2 depth at 12.0 s = 0.8416 um
M=1/2 at back surface after 17.01 s
absorbed by 16.0 s = 48.382 mJ/cm^2
A/C times destroyed compound = 48.382 mJ/cm^2
absorbed by 80.0 s = 74.942 mJ/cm^2
absorbed at complete bleaching = 75.000 mJ/cm^2
C from logit fit, B=0, doses to 200 mJ/cm^2 = 0.02000 cm^2/mJ
C from same fit, second film = 0.01625 cm^2/mJ
largest logit deviation from line, B=0 = 1.8e-07
largest logit deviation from line, second film = 0.183
fully bleached T, second film = 0.9277
largest error of M formula against simulation = 1.3e-08
largest error of I/I(0) formula = 5.7e-08
largest T error with fluctuating lamp = 5.6e-08
all assertions hold
```
